# Zero-Field Levels of the Spin-3/2 Silicon Vacancy in SiC: test program

```python
"""
Result under test: the spin-3/2 zero-field Hamiltonian
    H = D (Sz^2 - 5/4) + E (Sx^2 - Sy^2)
has two Kramers doublets at +R and -R, R = sqrt(D^2 + 3 E^2), gap 2R.
D, E : axial and transverse zero-field parameters, as frequencies in MHz
theta: mixing angle, cos(2 theta) = D/R, sin(2 theta) = sqrt(3) E/R
The spin matrices come from three spins 1/2 in their symmetric states,
so the ladder-operator formula is not used to build H.
Basis order: m = 3/2, 1/2, -1/2, -3/2.
"""
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

# Spin matrices from three spins 1/2
half_spin = [np.array([[0, 1], [1, 0]], complex) / 2,
             np.array([[0, -1j], [1j, 0]], complex) / 2,
             np.array([[1, 0], [0, -1]], complex) / 2]
one = np.eye(2)


def total_spin(s):
    return (np.kron(np.kron(s, one), one) + np.kron(np.kron(one, s), one)
            + np.kron(np.kron(one, one), s))


symmetric = np.zeros((8, 4))
for index in range(8):
    symmetric[index, bin(index).count("1")] = 1.0
symmetric /= np.linalg.norm(symmetric, axis=0)
Sx, Sy, Sz = [symmetric.T @ total_spin(s) @ symmetric for s in half_spin]
identity = np.eye(4)
assert np.allclose(Sx @ Sy - Sy @ Sx, 1j * Sz)
assert np.allclose(Sx @ Sx + Sy @ Sy + Sz @ Sz, 15 / 4 * identity)

# Two ladder steps give 2 sqrt(3) in both blocks
S_plus = Sx + 1j * Sy
double_step = S_plus @ S_plus
assert np.isclose(double_step[0, 2], 2 * np.sqrt(3))
assert np.isclose(double_step[1, 3], 2 * np.sqrt(3))


def hamiltonian(D, E):
    return D * (Sz @ Sz - 5 / 4 * identity) + E * (Sx @ Sx - Sy @ Sy)


def mixing_angle(D, E):
    return 0.5 * np.arctan2(np.sqrt(3) * E, D)


# Time reversal: T = U K, K = complex conjugation
U = expm(-1j * np.pi * Sy)
assert np.allclose(U @ U.conj(), -identity)

# Spectrum, states and symmetry for several signs and sizes
for D, E in [(35, 3), (-35, 3), (35, -10), (-20, -6), (0, 4), (7, 0)]:
    H = hamiltonian(D, E)
    levels, states = np.linalg.eigh(H)
    R = np.sqrt(D**2 + 3 * E**2)
    assert np.allclose(levels, [-R, -R, R, R], atol=1e-10)
    assert np.allclose(H @ H, R**2 * identity)
    assert np.allclose(U @ H.conj() @ U.conj().T, H)
    P_low = states[:, :2] @ states[:, :2].conj().T
    P_up = states[:, 2:] @ states[:, 2:].conj().T
    c, s = np.cos(mixing_angle(D, E)), np.sin(mixing_angle(D, E))
    up_a, up_b = np.array([c, 0, s, 0]), np.array([0, s, 0, c])
    low_a, low_b = np.array([-s, 0, c, 0]), np.array([0, c, 0, -s])
    for v in (up_a, up_b):
        assert np.allclose(P_up @ v, v, atol=1e-9)
    for v in (low_a, low_b):
        assert np.allclose(P_low @ v, v, atol=1e-9)
    # time reversal carries one block state into its partner
    assert np.isclose(abs(np.vdot(up_b, U @ up_a.conj())), 1)
    # z drive between doublets, basis-independent sum over both pairs
    strength = np.trace(P_up @ Sz @ P_low @ Sz).real
    assert np.isclose(strength, 2 * 3 * E**2 / R**2, atol=1e-9)

# Worked example: silicon vacancy in 4H-SiC
D, E = 35.0, 3.0                 # MHz
H = hamiltonian(D, E)
levels, states = np.linalg.eigh(H)
gap = levels[2:].mean() - levels[:2].mean()
gap_growth = gap - 2 * abs(D)
growth_estimate = 3 * E**2 / abs(D)
deficit = 1 - gap_growth / growth_estimate
assert 0 < deficit < 3 * E**2 / (4 * D**2)   # next term of the series
R = gap / 2
assert np.allclose(np.linalg.eigvalsh(hamiltonian(R, 0)), levels)
P_up = states[:, 2:] @ states[:, 2:].conj().T
half_weight_up = (P_up[1, 1] + P_up[2, 2]).real / 2
assert np.isclose(half_weight_up, (1 - D / R) / 2)
P_low = identity - P_up
z_drive = np.sqrt(np.trace(P_up @ Sz @ P_low @ Sz).real / 2)
theta = mixing_angle(D, E)
gap_neV = gap * 1e6 * const.h / const.e * 1e9

# Neglected effect 1: stray magnetic field
g_factor, field_mT = 2.0, 0.05
mu_B = const.physical_constants["Bohr magneton"][0]
zeeman = g_factor * mu_B * field_mT * 1e-3 / const.h / 1e6   # MHz
field_levels = [np.linalg.eigvalsh(H + zeeman * S) for S in (Sx, Sy, Sz)]
field_shift = max(np.abs(f - levels).max() for f in field_levels)
lower_split = field_levels[2][1] - field_levels[2][0]
upper_split = field_levels[2][3] - field_levels[2][2]
assert lower_split > 0.1 and upper_split > 0.1   # field breaks doublets


# Neglected effect 2: one neighbouring nucleus of spin 1/2
def hyperfine_shift(A):
    coupling = sum(np.kron(S, s) for S, s in zip((Sx, Sy, Sz), half_spin))
    coupled = np.linalg.eigvalsh(np.kron(H, one) + A * coupling)
    return np.abs(coupled - np.repeat(levels, 2)).max()


A_Si, A_C = 8.0, 50.0            # MHz, rough
abundance_Si, abundance_C = 0.047, 0.011
free_fraction = (1 - abundance_Si)**12 * (1 - abundance_C)**4

# Thermal population difference between the doublets
temperature = 300.0
polarization = np.tanh(gap * 1e6 * const.h / (2 * const.k * temperature))

print("Silicon vacancy in 4H-SiC, S = 3/2, zero field")
print(f"input D (rough typical value)          {D:.1f} MHz")
print(f"input E (chosen, strained crystal)     {E:.1f} MHz")
print(f"off-diagonal element sqrt(3) E         {H[0, 2].real:.4f} MHz")
print(f"D^2 + 3 E^2                            {R**2:.1f} MHz^2")
print("four numerical levels                 ",
      " ".join(f"{x:.4f}" for x in levels), "MHz")
print(f"R                                      {R:.4f} MHz")
print(f"gap 2R                                 {gap:.4f} MHz")
print(f"gap 2R                                 {gap_neV:.2f} neV")
print(f"gap at E = 0                           {2 * abs(D):.1f} MHz")
print(f"growth of gap due to E                 {gap_growth:.4f} MHz")
print(f"estimate 3 E^2/|D|                     {growth_estimate:.4f} MHz")
print(f"mixing angle theta                     {np.degrees(theta):.3f} deg")
print(f"weight of |m|=1/2 in upper states      {half_weight_up:.5f}")
print(f"z-drive matrix element, size           {z_drive:.4f}")
print("Neglected effects")
print(f"stray field                            {field_mT:.2f} mT")
print(f"g factor used                          {g_factor:.1f}")
print(f"g mu_B B / h                           {zeeman:.3f} MHz")
print(f"largest level shift, field x, y or z   {field_shift:.3f} MHz")
print(f"lower doublet splitting, field on z    {lower_split:.3f} MHz")
print(f"upper doublet splitting, field on z    {upper_split:.3f} MHz")
print(f"silicon-29 coupling (rough)            {A_Si:.0f} MHz")
print(f"largest level shift from it            {hyperfine_shift(A_Si):.1f} MHz")
print(f"carbon-13 coupling (rough)             {A_C:.0f} MHz")
print(f"largest level shift from it            {hyperfine_shift(A_C):.0f} MHz")
print(f"silicon-29 abundance (rough), 12 sites {100 * abundance_Si:.1f} %")
print(f"carbon-13 abundance (rough), 4 sites   {100 * abundance_C:.1f} %")
print(f"centres with no such nucleus           {100 * free_fraction:.0f} %")
print(f"temperature                            {temperature:.0f} K")
print(f"thermal population difference          {polarization:.2e}")
print("done: every assertion held")
```

Output:

```
Silicon vacancy in 4H-SiC, S = 3/2, zero field
input D (rough typical value)          35.0 MHz
input E (chosen, strained crystal)     3.0 MHz
off-diagonal element sqrt(3) E         5.1962 MHz
D^2 + 3 E^2                            1252.0 MHz^2
four numerical levels                  -35.3836 -35.3836 35.3836 35.3836 MHz
R                                      35.3836 MHz
gap 2R                                 70.7672 MHz
gap 2R                                 292.67 neV
gap at E = 0                           70.0 MHz
growth of gap due to E                 0.7672 MHz
estimate 3 E^2/|D|                     0.7714 MHz
mixing angle theta                     4.222 deg
weight of |m|=1/2 in upper states      0.00542
z-drive matrix element, size           0.1469
Neglected effects
stray field                            0.05 mT
g factor used                          2.0
g mu_B B / h                           1.400 MHz
largest level shift, field x, y or z   2.085 MHz
lower doublet splitting, field on z    1.369 MHz
upper doublet splitting, field on z    4.168 MHz
silicon-29 coupling (rough)            8 MHz
largest level shift from it            9.9 MHz
carbon-13 coupling (rough)             50 MHz
largest level shift from it            62 MHz
silicon-29 abundance (rough), 12 sites 4.7 %
carbon-13 abundance (rough), 4 sites   1.1 %
centres with no such nucleus           54 %
temperature                            300 K
thermal population difference          5.66e-06
done: every assertion held
```
